# Switching a polar metal bilayer with a field normal to its plane

A polar conducting bilayer lies between two insulating spacers, with a gate beyond each. Contacts at its edge pass current along the layer. Sliding one sheet over the other reverses the polarization along the normal. Can the gates drive this reversal, when mobile electrons are there to screen their field? In a thick metal the interior is screened. In the bilayer the answer depends on how far electrons can move along the normal.

## The bilayer as a counter-example

Let the lower and upper conducting planes, 1 and 2, be a distance $d$ apart. The gates are held at fixed charge, giving displacement $\varepsilon_0F$ on both sides of the neutral layer. Upward fields are positive, the field in the gap is $f$, and the electron charge is $-e$. The gap has background permittivity $\varepsilon_r$ and bound polarization $PQ$, where $Q=\pm1$ labels the two stackings.

The electrons are treated in the Hartree approximation at low temperature. Each plane has the same parabolic band, with density of states per area
$$g=\frac{\nu\sqrt{m_xm_y}}{2\pi\hbar^2},$$
where $\nu$ counts spins and valleys. Electrons hop between planes with amplitude $t$, independent of in-plane momentum.

**Conduction.** The energy of subband $j$ is $\epsilon_j+\hbar^2k_x^2/2m_x+\hbar^2k_y^2/2m_y$. With $v_x=\hbar k_x/m_x$ and occupation $n_F$, its Drude weight is
$$e^2\nu\int\!\frac{d^2k}{(2\pi)^2}\,v_x^2\left(-\frac{\partial n_F}{\partial E}\right)
=-\frac{e^2\nu}{\hbar}\int\!\frac{d^2k}{(2\pi)^2}\,v_x\frac{\partial n_F}{\partial k_x}
=\frac{e^2n_j}{m_x}.$$
The first step uses $\partial n_F/\partial k_x=\hbar v_x\,\partial n_F/\partial E$, the second integration by parts. The sum over subbands is $e^2n/m_x$: at fixed density $n$, the normal field leaves it unchanged. Along the normal, a steady current would keep adding charge to one plane, since the spacers let none out. It must therefore vanish in a steady state.

**Charge transfer.** The gap field raises the electron energy on plane 2 above that on plane 1 by $2u=efd$. The normal Hamiltonian is
$$H_\perp=\begin{pmatrix}-u&-t\\-t&u\end{pmatrix},\qquad \epsilon_\pm=\pm R,\quad R=\sqrt{t^2+u^2}.$$
The lower state has weight $(1+u/R)/2$ on plane 1, the upper state $(1-u/R)/2$. If both subbands are occupied, they hold $g(\mu+R)$ and $g(\mu-R)$ electrons per area. Thus
$$n_1-n_2=\frac uR\left[g(\mu+R)-g(\mu-R)\right]=2gu .$$
The hopping has cancelled. Plane 1 gains $x=gu=egfd/2$ electrons per area and carries charge $-ex$. Gauss's law across it gives
$$\varepsilon_0\varepsilon_rf+PQ=\varepsilon_0F-\frac{e^2gd}{2}f,$$
so that
$$f=\frac{s(\varepsilon_0F-PQ)}{\varepsilon_0\varepsilon_r},\qquad
s=\frac1{1+q/2},\qquad q=\frac{e^2gd}{\varepsilon_0\varepsilon_r}.$$
The factor $s$ compares the field-induced gap field with that of the same layer without carriers. It contains neither mobility nor, while both subbands are occupied, density.

**Coupling to the gates.** The dipole per area has a part $exd$ from the planes and a part $[PQ+\varepsilon_0(\varepsilon_r-1)f]d$ from the gap. Gauss's law reduces their sum to
$$p=\varepsilon_0d(F-f).$$
At $F=0$ this is $p^*Q$, with $p^*=sPd/\varepsilon_r$.

To find the energy, first sum the occupied band energies, which give $g(\mu^2-R^2)$. Removing the potential energy $-u(n_1-n_2)=-2gu^2$ leaves $g\mu^2-gt^2+gu^2$. At fixed density, $\mu=n/2g$ is fixed, so charge transfer costs $gu^2=x^2/g$. Adding the gap's field energy and subtracting that of the same empty region gives
$$G=U(Q)+\frac{x^2}{g}+\frac{\varepsilon_0\varepsilon_rd}{2}f^2-\frac{\varepsilon_0d}{2}F^2,$$
with $\varepsilon_0\varepsilon_rf=\varepsilon_0F-PQ-ex$. Here $U$ is the lattice energy and constants are dropped. Setting $\partial G/\partial x=2x/g-edf=0$ recovers the transfer above. Its cost is then $e^2gd^2f^2/4$, and the two terms in $f^2$ combine to $\varepsilon_0\varepsilon_rdf^2/(2s)$. Hence
$$G=U(Q)+\frac{sd}{2\varepsilon_0\varepsilon_r}(\varepsilon_0F-PQ)^2-\frac{\varepsilon_0d}{2}F^2.$$
The cross term is $-p^*QF$. Carriers reduce the dipole and its coupling to the field by the same factor. They also reduce the depolarization energy, $sdP^2Q^2/(2\varepsilon_0\varepsilon_r)$, when $P$ is held fixed.

## Numbers for a conducting bilayer

Take rough values in the regime of bilayer WTe$_2$: $d=0.70$ nm, $\varepsilon_r=5$, $m_x=0.20$ and $m_y=0.45$ electron masses, $\nu=4$, $t=20$ meV, $n=2\times10^{13}$ cm$^{-2}$ and mobility 300 cm$^2$/Vs. The sheet resistance is $1/(ne\times\text{mobility})\approx1.0$ k$\Omega$ per square. For eight spin-valley-subband channels, treated as isotropic, this means a Fermi wave number times mean free path of about 6, as in a metal.

The density of states is $g=2.51$ eV$^{-1}$nm$^{-2}$, whence $q=6.35$ and
$$s=\frac1{1+3.17}=0.24 .$$
An applied $F=3$ MV/cm adds $0.24\times3/5=0.14$ MV/cm in the gap. Without carriers it would add 0.6 MV/cm.

Let the total spontaneous polarization be 0.03 $\mu$C/cm$^2$. Multiplication by $d$ gives $p^*=0.00131\,e$/nm. The bound polarization needed in this model is $0.03\,\varepsilon_r/s=0.63$ $\mu$C/cm$^2$. Its depolarization cost is 0.46 meV/nm$^2$ with carriers and 1.9 meV/nm$^2$ without them, at the same $P$.

The polar state has 24 mV across the gap. The applied field adds 10 mV in the less favourable state, making 34 mV. The upper subband empties when $R=\mu$, at a gap voltage $2\sqrt{\mu^2-t^2}/e=69$ mV, so both subbands stay occupied.

## From energy bias to reversal

Let the whole zero-field energy, carriers and depolarization included, be $U_0(1-Q^2)^2$. A rough barrier of 0.6 meV per 0.22 nm$^2$ cell gives $U_0=2.7$ meV/nm$^2$. To leading order, the field separates the two states by
$$2p^*F=2(0.00131)(0.30)\ \text{eV/nm}^2=0.79\ \text{meV/nm}^2,$$
where 3 MV/cm is 0.30 V/nm. A square domain 36 nm wide has a bias of $40k_BT$ at 300 K.

For uniform reversal, the unfavourable minimum must disappear. Stationary points satisfy $p^*F=-4U_0Q(1-Q^2)$. For $Q<0$ the right side is greatest at $Q=-1/\sqrt3$, so
$$F_c=\frac{8U_0}{3\sqrt3\,p^*}\approx32\ \text{MV/cm}.$$
This value takes the linear coupling beyond its range. The applied field alone would then put $0.24\times3.2\times0.70/5\approx0.11$ V across the gap, more than the 69 mV that empties the upper subband. With that subband empty, $n_1-n_2=nu/R$ is less than $2gu$. The planes then screen less, and the force on $Q$ is larger than assumed, so 32 MV/cm is too high. Without the linear approximation, stationary points satisfy
$$Pd\,[f(F,Q)-f(0,Q)]=-4U_0Q(1-Q^2),$$
where $f$ follows from Gauss's law, with $x=nu/(2R)$ once the upper subband is empty. The greatest $F$ for which a solution with $-1<Q<0$ exists is about 22 MV/cm. With spacer permittivity 3, this corresponds to about 7 MV/cm inside hBN, against a rough breakdown field of 10 MV/cm. The limit also depends on density: at fixed $p^*$ it is about 15 MV/cm at half the density and 32 MV/cm at twice it, and thermal occupation at 300 K moves it to about 24 MV/cm. With a density, a barrier and a breakdown field this rough, uniform reversal before breakdown is possible but not assured.

A domain wall offers another route. Assume overdamped motion, a gradient energy $K(\partial_xQ)^2/2$, and a wall wide enough that $p^*$ applies locally. In units of $\sqrt{K/U_0}$ for length and damping coefficient over $U_0$ for time,
$$\partial_\tau Q=Q''+4Q(1-Q^2)+h,\qquad h=p^*F/U_0=0.144 .$$
Write the last two terms as $-4(Q-q_1)(Q-q_2)(Q-q_3)$, with $q_1<q_2<q_3$. There is no quadratic term, so the roots sum to zero. For a wall with its positive domain on the left, moving at speed $c$, try
$$Q'=a(Q-q_1)(Q-q_3),\qquad a>0.$$
Substituting in $-cQ'=Q''-4(Q-q_1)(Q-q_2)(Q-q_3)$ and dividing by the common factors gives
$$-ca=a^2(2Q-q_1-q_3)-4(Q-q_2).$$
The coefficient of $Q$ requires $a=\sqrt2$. Since $q_1+q_3=-q_2$, the constant terms give $c=-3\sqrt2\,q_2$. At small $h$, $q_2\approx-h/4$ and $c\approx3h/(2\sqrt2)$. Here $c=0.153$: the favoured domain grows. Reversing $F$ reverses $q_2$ and the motion. This happens well below $F_c$, given an existing wall and no pinning. Pinning would add a threshold.

## The general statement and its proof

*Suppose a layer bounded by insulators has two zero-field states related by reversal of the normal, with normal dipoles $\pm p^*$ per area. At fixed $F$, their energies differ by $2p^*F$ to leading order, whether or not the layer conducts in-plane. How much the polarization of a given gap contributes to $p^*$ depends on how well the field penetrates that gap.*

For the first part, the normal coordinate is bounded, so the dipole is well defined. The field enters the Hamiltonian per area as $-F$ times the dipole operator. For each state followed from zero field, therefore, $\partial G/\partial F=-p$. The two states have dipoles $\pm p^*$ and, by symmetry, equal linear polarizabilities. Integrating the difference from zero field gives
$$G_+(F)-G_-(F)=-2p^*F+O(F^3).$$
In-plane mobility does not enter. What remains is to ask what screening does to $p^*$.

Take $N$ planes of the same kind, with all subbands occupied. If $\chi_j$ are the eigenvectors of $H_\perp$ and $v_k$ is the electron potential energy on plane $k$, completeness gives
$$n_k=\sum_j|\chi_j(k)|^2g(\mu-\epsilon_j)=g\left[\mu-(H_\perp)_{kk}\right]=g(\mu-v_k).$$
Let $f_k$ be the field between planes $k$ and $k+1$, first without bound polarization. Since $v_{k+1}-v_k=edf_k$, the plane charges obey $\sigma_{k+1}-\sigma_k=e^2gdf_k$. Gauss's law is $\varepsilon_0\varepsilon_r(f_k-f_{k-1})=\sigma_k$, with $f_0=f_N=F/\varepsilon_r$ standing for the outer displacement. Subtracting it for neighbouring planes,
$$f_{k+1}-2f_k+f_{k-1}=qf_k.$$
The solution with these end values is
$$f_k=\frac F{\varepsilon_r}\frac{\cosh[\kappa(k-N/2)]}{\cosh(\kappa N/2)},\qquad 4\sinh^2(\kappa/2)=q,$$
because $\cosh(y+\kappa)+\cosh(y-\kappa)=2\cosh\kappa\cosh y$. For $N=2$ it returns $s=1/\cosh\kappa=1/(1+q/2)$.

Now put a bound polarization $P_k$ in gap $k$. At the electronic minimum, changing $P_k$ changes $G$ through the gap energy $d(D_k-P_k)^2/(2\varepsilon_0\varepsilon_r)$, where $D_k$ is the displacement there. Thus $\partial G/\partial P_k=-df_k$. Combined with $\partial G/\partial F=-p$, equality of mixed derivatives gives
$$\frac{\partial p}{\partial P_k}=d\,\frac{\partial f_k}{\partial F}.$$
A gap contributes to the dipole in proportion to the field that reaches it. This proves the second part within the stack model.

## Where screening prevails

At the same density per plane, the middle-gap penetration factor is 0.030 for four planes, 0.0036 for six and $5\times10^{-5}$ for ten. These values need every subband occupied, and for ten planes the top one lies only about 1.5 meV below $\mu$. Once upper subbands empty, the cosh law fails: for ten planes the factor is $1\times10^{-3}$ at a density 10% lower, $-3\times10^{-3}$ at one 30% lower, and $2\times10^{-4}$ at 300 K. It stays small, but its size and sign depend on the filling. For a thick stack with equal $P_k$, the dipole tends to a constant supplied by gaps near the surfaces. If every gap has the same barrier and all must reverse together, the barrier grows with $N$ while the field coupling saturates, so the uniform coercive field grows with $N$. This recovers the protection of a thick metal's interior. Nor does the result extend to in-plane polarization: carriers can travel along that direction.

Low density changes the bilayer formula. If one subband is occupied and $u\ll t$, then $n_1-n_2=nu/t$, so $g$ is replaced by $n/(2t)$. At $6\times10^{12}$ cm$^{-2}$ this gives $s=0.34$ near zero gap field, which now depends on density and hopping. In a polar state with the dipole $p^*$ used above, $u$ is already about $0.6t$, and the factor for a small added field rises to about 0.45.

The gate arrangement matters too. For unequal outer displacements, the recurrence at $N=2$ gives $f_1=s(f_0+f_2)/2$. Their mean enters the gap, while their difference fixes the net charge of a contacted layer. One gate alone gives half the field of two equal gates.

## Comparison with real layers

Few-layer WTe$_2$ is a real case in which in-plane conduction and switchable normal polarization coexist. Three or more layers are semimetallic, with electrons and holes, and the bilayer is reported to have a small gap near neutrality at low temperature, whereas the model has equal electron bands. Doubling $g$ as a rough allowance for holes lowers $s$ from 0.24 to 0.14. Solving the bilayer equations with thermal occupations at 300 K gives 0.30. Exchange is less certain. For circular Fermi lines and exchange within each plane only, adding the density derivative of the exchange potential to $1/g$ gives $s=0.20$ with static screening, but about $-0.1$ without it. The latter would reverse the induced gap field. This estimate uses one Fermi circle per plane and so neglects hopping. A self-consistent Hartree–Fock solution with $t=20$ meV keeps the screened value at 0.20 but moves the unscreened one to about $-0.2$. Unscreened exchange between the planes empties the upper subband and gives about $-0.04$. These values are therefore only indicative, and even the sign of $s$ is not secured by the Hartree model. The bias $2p^*F$ is less exposed, because $p^*$ was set from the total polarization. At $F=3$ MV/cm the hBN field is 1 MV/cm, a tenth of the rough breakdown value. Real layers also break the assumption of an unpinned wall; the resulting threshold is not determined here.

Numerical values quoted here were computed with a short program.
